Operator ordering in valence-band Hamiltonians of heterostructures after remote-band elimination, part 2

A semiconductor well lies between two barriers, with growth along z. The problem is where each position-dependent mass parameter stands relative to k_z = −i d/dz, and how the answer compares with symmetrizing the bulk expression. Energies are electron energies, T = ħ²/2m₀ with m₀ the free-electron mass, and k_x and k_y are numbers.

The valence orbitals X, Y, Z have band top E_v(z) and spin-orbit splitting Δ. The multiband model keeps the remote bands r (types Γ1, Γ12, Γ15, Γ25) explicitly, with edges E_r(z) and coupling strengths S_r, which are energies. Off-diagonal elements of the local crystal Hamiltonian were dropped in (a). Eliminating the remote bands at fixed energy E₀, in (c), neglects energy dependence and remote kinetic energy, of relative size

(|E − E₀| + T k²) / |E₀ − E_r|.

The result is the Burt-Foreman Hamiltonian, with cyclic forms for the other elements:

H_XX = T [ k_x L k_x + k_y M k_y + k_z M k_z ],

H_XZ = T [ k_x N₊ k_z + k_z N₋ k_x ],

L = 1 + F + 2G, M = 1 + H₁ + H₂,

N₊ = F − G, N₋ = H₁ − H₂,

F = S₁/(E₀ − E_Γ1), 2G = S₁₂/(E₀ − E_Γ12),

H₁ = S₁₅/(E₀ − E_Γ15), H₂ = S₂₅/(E₀ − E_Γ25).

With N = N₊ + N₋, the Luttinger parameters are

γ₁ = −(L + 2M)/3, γ₂ = −(L − M)/6, γ₃ = −N/6.

Symmetrization replaces both N₊ and N₋ by N/2. With D = (N₊ − N₋)/2 and D′ its z-derivative, the difference, Burt-Foreman minus symmetrized, is

δH = T D′(z) (k_x L_y − k_y L_x),

where L_x and L_y are orbital angular momentum components. At an abrupt interface, D′ is a delta function multiplied by the jump of D.

### (g) In a mirror-symmetric well, at what power of k_x does the ordering first change a subband energy? Then construct a limit in which explicit remote bands can decide between the orderings.

**Solution.** Set k_y = 0 and quantize spin along y. The orbitals X↑, Y↓ and Z↑ then form a closed block, and the opposite spins form its Kramers partner. At k_x = 0 each subband has envelopes of one parity in z. In a symmetric well D is even, so D′ is odd. Its expectation value in any subband vanishes, and there is no first-order shift.

The symmetrized coupling, V_N = T k_x(N k_z + k_z N)/2, is also odd in z and linear in k_x. In second order, subband n receives

Σ_{m≠n} |⟨m|V_N + V_D|n⟩|² / (E_n − E_m),

where V_D is the difference δH and V_N includes the adjoint element. The ordering therefore first enters at k_x², through the cross term between V_N and V_D and the square of V_D. It changes the in-plane mass. The cross term can have either sign, so this argument does not fix the direction of the change.

To decide between the orderings, measure energies from E₀ = 0 and multiply every remote edge and every strength S by a number λ. Each ratio λS/(0 − λE_r) is unchanged, so L, M, N₊ and N₋ stay fixed. The neglected part from (c) is now of relative size

(|E| + T k²)/(λE_r),

which falls as 1/λ. The spectrum with explicit remote bands must approach that of the correct effective Hamiltonian.

This was tested with all four remote classes. The well edges for Γ1, Γ12, Γ15 and Γ25 were 1.5, 10, 4.5 and 12 eV, and the barrier edges 2.5, 8, 6 and 8 eV. The strengths were 22, 16, 17 and 6 eV. The valence tops were 0 and −0.5 eV, Δ = 0.3 eV and k_x = 0.5 nm⁻¹, with the well shape given in (h). Over the top four subbands, the largest deviation of the explicit bands from the Burt-Foreman energies was 0.0289 meV at λ = 400 and 0.0072 meV at λ = 1600. The ratio is 4.00, as a 1/λ law requires. The largest deviation from the symmetrized energies was 4.53 meV and then 4.55 meV, so it does not vanish. In this limit the explicit bands select the Burt-Foreman ordering.

### (h) Compare the models at finite gaps for a 6 nm well in the regime of GaAs/AlAs.

**Solution.** The parameters are round. The well occupies part of a 14 nm period and has the profile

s(z) = ½ {tanh[(z + 3)/0.4] − tanh[(z − 3)/0.4]}, with z in nm.

Every edge equals its barrier value plus s times the difference between well and barrier. The 10–90 percent interface width is 0.88 nm. The valence tops are 0 and −0.5 eV, and Δ = 0.3 eV in both materials. For Γ1, Γ12 and Γ15, the edges are 1.5, 10 and 4.5 eV in the well and 2.5, 10 and 4.2 eV in the barrier. The strengths are 22, 16 and 17 eV, and Γ25 is left out. Elimination is at E₀ = 0.

In the well,

F = −22/1.5 = −14.67, 2G = −16/10 = −1.60, H₁ = −17/4.5 = −3.78.

These give L = −15.27, M = −2.78, N₊ = −13.87 and N₋ = −3.78. The Luttinger parameters are

γ₁ = (15.27 + 2 × 2.78)/3 = 6.94,

γ₂ = (15.27 − 2.78)/6 = 2.08,

γ₃ = (13.87 + 3.78)/6 = 2.94.

In the barrier, L = −9.40, M = −3.05, N₊ = −8.00 and N₋ = −4.05. The function D is −5.04 in the well and −1.98 in the barrier, a difference of −3.07. With T = 0.0381 eV nm² and k_x = 0.5 nm⁻¹, the magnitude of the interface term integrated across one interface is

0.0381 × 0.5 × 3.07 = 0.058 eV nm.

At k_x = 0 the two effective Hamiltonians coincide. The top three subbands have Z weights 0, 0.58 and 0. The first and third are heavy-hole subbands, because light-hole and split-off states contain Z. The explicit multiband energies are −24.6, −59.1 and −94.0 meV; the effective ones are −24.9, −60.6 and −97.2 meV.

For the top subband, the energies in meV are:

| k_x (nm⁻¹) | multiband | Burt-Foreman | symmetrized |
|---|---|---|---|
| 0.05 | −25.13 | −25.43 | −25.46 |
| 0.25 | −35.33 | −35.92 | −36.14 |
| 0.50 | −48.11 | −49.17 | −47.20 |

The mass between k_x = 0 and 0.05 nm⁻¹ follows from m/m₀ = −T k_x²/[E(k_x) − E(0)]. For the multiband model, T k_x² = 0.0953 meV and the energy falls by 0.502 meV, which gives 0.190. The Burt-Foreman mass is 0.186 and the symmetrized mass 0.177. Relative to the multiband mass, they are low by about 2 and 7 percent.

At k_x = 0.5 nm⁻¹ the comparison of absolute energies turns round. The Burt-Foreman energy is 1.06 meV too low and the symmetrized one 0.91 meV too high, so the symmetrized energy is slightly closer. In the second subband the symmetrized energy is also the closer one, though both effective energies are too low: the multiband energy is −72.2 meV, against −74.7 meV for Burt-Foreman and −74.1 meV for symmetrized ordering. For the third, the values are −140.0, −147.1 and −149.4 meV, and Burt-Foreman is closer.

The sign of the Burt-Foreman error can be derived. Eliminating the remote bands at the true energy E gives a remote contribution of the form −Q†(E_r + T k² − E)⁻¹Q, where Q contains the couplings. Fixed-energy elimination gives −Q†E_r⁻¹Q. For E < 0, the first inverse is the smaller positive operator, so the fixed-energy Hamiltonian lies lower. The eigenvalues of the energy-dependent Hamiltonian fall as E rises, so each crosses the line of equal energy once. With the finite set of Fourier modes used in the calculation, both Hamiltonians have the same number of levels, which can be compared in order. Every Burt-Foreman level with E < 0 therefore lies at or below its multiband counterpart. This pairing matches the physical subbands only while the modes stay below a cutoff. With the free kinetic term kept, the multiband X and Y branch of the well turns upward and returns to E = 0 where T k_z² = S₁₅ − E_Γ15 = 12.5 eV, at k_z ≈ 18 nm⁻¹. The calculation keeps |k_z| ≤ 13.5 nm⁻¹. A larger set of modes adds spurious multiband levels above the subbands. The three subband energies at k_x = 0.5 nm⁻¹ stay the same to 0.001 meV with modes up to 27 nm⁻¹.

The two causes can be separated for the top subband at k_x = 0.5 nm⁻¹. If each effective Hamiltonian is eliminated at its own subband energy, the Burt-Foreman result rises from −49.17 to −48.52 meV, and the symmetrized one from −47.20 to −46.70 meV. The errors relative to the multiband energy are then −0.41 and +1.40 meV. In this model the remaining −0.41 meV comes from the neglected remote kinetic energy, the one approximation left. The closer symmetrized value at fixed energy was a partial cancellation: the wrong ordering raises the energy here, whereas the fixed denominator and the neglected remote kinetic energy lower it. For the second subband, elimination at its own energy leaves errors of −0.72 meV for Burt-Foreman and −0.24 meV for symmetrized ordering. The wrong ordering again raises the energy and offsets part of the neglected remote kinetic energy, and here the symmetrized value stays the closer one. For the third subband the errors become −1.70 and −3.68 meV.

### (i) Which effects outside the model compete with the ordering, and what does this mean for a real well?

**Solution.** At k_x = 0.5 nm⁻¹ the two orderings differ by 1.97 meV in the top subband. The shifts below refer to the same subband and wavevector, with all other settings held fixed.

- An assumed X–Y coupling of 0.05 eV nm at each interface, with opposite signs at the two, splits the spin pair and moves its two levels by +1.58 and −1.36 meV. Such a coupling is allowed because the bonds at a (001) interface single out one in-plane diagonal. It belongs to the off-diagonal elements dropped in (a).
- A spin-orbit splitting of 0.2 eV in the remote Γ15 band shifts the multiband energy by −0.31 meV.
- Lowering the Γ1 edge by 0.1 eV in both materials shifts the Burt-Foreman energy by −0.22 meV.
- A Γ1 strength 5 percent larger in the barrier shifts it by −0.04 meV.
- Tunnelling between neighbouring wells changes it by less than 0.001 meV.

The gaps, valence offset and well Luttinger parameters are roughly those of GaAs/AlAs. The barrier Luttinger parameters are larger than those of AlAs: γ₁, γ₂, γ₃ = 5.17, 1.06, 2.01 at E₀ = 0, against tabulated values near 3.76, 0.82, 1.42. The interface is about three monolayers wide, which is broad for a good epitaxial interface. With half this width, the top-subband energies at k_x = 0.5 nm⁻¹ become −46.5 meV for Burt-Foreman and −44.8 meV for symmetrized ordering. The difference between the orderings changes little, but the width itself moves the energy by more than the ordering does. The barrier parameters also need care: because E₀ lies 0.5 eV above the barrier's valence top, F there is −22/2.5 = −8.8. Elimination at the barrier's own valence top would give −22/3.0 = −7.3. Bulk masses of the barrier material correspond to the second choice, so inserting them directly changes the model.

Real interfaces break the assumption that the interface potential does not couple X and Y. With the assumed strength, this moves each spin branch along [100] by nearly as much as the change of ordering does, while the mean of the pair moves by only about 0.1 meV. Along [110] at the same |k| the two levels move by +0.52 and −0.27 meV, and the orderings differ by 1.55 meV. A measured energy at one wavevector would therefore not isolate the ordering unless the interface coupling and the interface width were known. A device at room temperature also has a gap smaller by roughly 0.1 eV than at low temperature, which matters less here. Electric fields, strain and bulk inversion asymmetry are not sized.

The wavevector is of the size reached in a densely filled channel. A circular subband with two spin states would be filled to 0.5 nm⁻¹ by a density k_x²/2π = 4.0 × 10¹² cm⁻². This is only an order of magnitude here, because the top subband is strongly warped: between k = 0 and 0.5 nm⁻¹ its Burt-Foreman energy falls by 13.9 meV along [110] and by 24.3 meV along [100], and the contour of constant energy through k_x = 0.5 nm⁻¹ encloses about 7 × 10¹² cm⁻². A charge of 4.0 × 10¹² cm⁻² already produces a strong electric field. For a relative permittivity of 12.9, the field is about 0.56 MV/cm at one edge of the well if the doping is one-sided, and half that at each edge if it is symmetric. This field is left out, so the energies in (h) describe a nearly empty well and not the filled channel. The thermal energy at 300 K is 25.9 meV, much larger than the ordering shift, so a shift of this size changes the thermal occupation of a level by less than a tenth. The change of the band-edge mass remains a change in the dispersion itself.

For wells like this one, where N₊ − N₋ changes strongly between materials, Burt-Foreman ordering is the consistent second-order choice. For the top subband at k_x = 0.5 nm⁻¹, accuracy below 1 meV further requires an elimination energy closer to the subband energy than E₀ = 0, and values for the interface coupling and the interface width.

Calculated quantities

```
hbar^2/2m0 = 0.038100 eV nm^2
period, well width, smoothing = 14.0, 6.0, 0.4 nm
interface 10-90 percent width = 0.879 nm
valence spin-orbit splitting = 0.3 eV
edges: valence, G1, G12, G15 (eV)
  well    0.00 1.50 10.00 4.50
  barrier -0.50 2.50 10.00 4.20
coupling strengths G1, G12, G15 (eV): 22.0 16.0 17.0
L, M, N+, N- (dimensionless, elimination at 0 eV)
  well    -15.2667 -2.7778 -13.8667 -3.7778
  barrier -9.4000 -3.0476 -8.0000 -4.0476
well gamma1, gamma2, gamma3 = 6.9407, 2.0815, 2.9407
(N+ - N-)/2, well minus barrier = -3.0683
interface strength at kx=0.5/nm = 0.05845 eV nm
large-gap test, 4 subbands: scale, max error BF, symmetrized (meV)
  400  0.02885  4.53261
  1600  0.00721  4.55424
BF error ratio for fourfold scale = 3.999
grid change, 61 to 91 points = 0.000009 meV
Z weight of top 3 subbands at kx=0: 0.0000 0.5821 0.0000
top 3 subbands at kx=0 (meV)
  multiband: -24.625 -59.098 -93.957
  BF=symmetrized: -24.917 -60.626 -97.174
top subband: kx (1/nm), multiband, BF, symmetrized (meV)
  0.05  -25.127 -25.430 -25.456
  0.25  -35.332 -35.920 -36.137
  0.50  -48.106 -49.170 -47.198
subbands 2 and 3 at kx=0.5/nm (meV)
  multiband: -72.164 -140.001
  BF: -74.658 -147.121
  symmetrized: -74.071 -149.414
top in-plane mass from kx=0 to 0.05/nm (m0)
  multiband, BF, symmetrized: 0.1899 0.1857 0.1766
top subband at kx=0.5/nm, elimination at own energy (meV)
  BF -48.518, symmetrized -46.704
neglected effects on top subband at kx=0.5/nm (meV)
  G15 spin-orbit splitting 0.2 eV: -0.3129
  tunnelling, zone edge minus centre: 0.000058
  G1 edge lower by 0.1 eV: -0.2245
  G1 strength 5 percent larger in barrier: -0.0425
  X-Y mixing 0.05 eV nm, max shift: 1.5785
thermal energy at 300 K = 25.852 meV
hole density filling to kx, circular = 3.979e+12 cm^-2
```
